# Zone-centre valence levels of wurtzite: one uncoupled doublet, two mixed: verification in Python

```python
"""Valence-band top of a wurtzite crystal at the zone centre.

Result under test: for p-like orbitals X, Y, Z (z along the c axis) with spin,
  H = D1 Lz^2 + D2 Lz sz + D3 (Lx sx + Ly sy)      (s = Pauli matrices)
has one uncoupled doublet, E9 = D1 + D2 (Jz = +-3/2), and two mixed doublets,
  E7(+-) = a/2 +- sqrt(a^2/4 + 2 D3^2),  a = D1 - D2   (Jz = +-1/2).
D1: crystal-field energy; D2, D3: spin-orbit energies along and across c.
The Z weight w of a state fixes its optical polarization.
Energies are electron energies in meV, lengths in nm, unless labelled.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(7)

# ---------- operators in the basis (X, Y, Z) x (up, down) ----------
L = np.zeros((3, 3, 3), complex)
for k, i, j in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[k, i, j], L[k, j, i] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2, one3 = np.eye(2), np.eye(3)
crystal = np.kron(L[2] @ L[2], one2)
so_axial = np.kron(L[2], pauli[2])
so_basal = np.kron(L[0], pauli[0]) + np.kron(L[1], pauli[1])
Jz = np.kron(L[2], one2) + np.kron(one3, pauli[2]) / 2
j_values, j_vectors = np.linalg.eigh(Jz)
assert np.allclose(j_values, [-1.5, -0.5, -0.5, 0.5, 0.5, 1.5])


def hamiltonian(d1, d2, d3):
    return d1 * crystal + d2 * so_axial + d3 * so_basal


def doublets(d1, d2, d3):
    """Numerical (E9, E7+, E7-) and orbital weights (x, y, z) of each."""
    h = j_vectors.conj().T @ hamiltonian(d1, d2, d3) @ j_vectors
    e, v = np.linalg.eigh(h[3:5, 3:5])
    states = [j_vectors[:, 5], j_vectors[:, 3:5] @ v[:, 1],
              j_vectors[:, 3:5] @ v[:, 0]]
    weights = [np.sum(abs(s.reshape(3, 2))**2, axis=1) for s in states]
    return np.array([h[5, 5].real, e[1], e[0]]), np.array(weights)


def closed_form(d1, d2, d3):
    a = d1 - d2
    root = np.sqrt(a * a + 8 * d3 * d3)
    energies = np.array([d1 + d2, (a + root) / 2, (a - root) / 2])
    z_weights = np.array([0, (1 - a / root) / 2, (1 + a / root) / 2])
    return energies, z_weights


# ---------- count the Hermitian matrices allowed by symmetry ----------
phi = np.pi / 3
rot = np.array([[np.cos(phi), -np.sin(phi), 0],
                [np.sin(phi), np.cos(phi), 0], [0, 0, 1]])
sixfold = np.kron(rot, np.diag(np.exp([-0.5j * phi, 0.5j * phi])))
mirror = np.kron(np.diag([-1, 1, 1]), -1j * pauli[0])
reversal = np.kron(one3, 1j * pauli[1])
spatial = [lambda h: sixfold @ h @ sixfold.conj().T,
           lambda h: mirror @ h @ mirror.conj().T]
with_reversal = spatial + [lambda h: reversal @ h.conj() @ reversal.conj().T]
hermitian_basis = []
for i in range(6):
    for j in range(i, 6):
        b = np.zeros((6, 6), complex)
        b[i, j] = b[j, i] = 1
        hermitian_basis.append(b)
        if i != j:
            b = np.zeros((6, 6), complex)
            b[i, j], b[j, i] = 1j, -1j
            hermitian_basis.append(b)


def change(h, operations):
    d = np.concatenate([(op(h) - h).ravel() for op in operations])
    return np.concatenate([d.real, d.imag])


def invariant_count(operations):
    m = np.array([change(b, operations) for b in hermitian_basis])
    return len(hermitian_basis) - np.linalg.matrix_rank(m, tol=1e-9)


n_spatial = invariant_count(spatial)
n_full = invariant_count(with_reversal)
terms = [np.eye(6), crystal, so_axial, so_basal]
assert n_spatial == 5 and n_full == 4
assert all(np.max(abs(change(t, with_reversal))) < 1e-12 for t in terms)
assert np.linalg.matrix_rank(np.array([t.ravel() for t in terms])) == 4

# ---------- spin-orbit operator integrated over model orbitals ----------
x, y, z = sp.symbols("x y z", real=True)
rho2 = x**2 + y**2
six = sp.expand(sp.re(sp.expand((x + sp.I * y)**6)))
potential = -sp.exp(-rho2 / 2 - 0.8 * z**2) * (1 + 0.3 * z + 0.02 * six)
radial = sp.exp(-0.6 * rho2 - 0.4 * z**2) * (1 + 0.2 * z)
orbitals = [x * radial, y * radial,
            (z + 0.3) * sp.exp(-0.4 * rho2 - 0.7 * z**2)]
axis = np.linspace(-6, 6, 61)
mesh = np.meshgrid(axis, axis, axis, indexing="ij")
volume = (axis[1] - axis[0])**3


def on_grid(f):
    return sp.lambdify((x, y, z), f, "numpy")(*mesh)


def gradient(f):
    return [on_grid(sp.diff(f, q)) for q in (x, y, z)]


values = [on_grid(f) for f in orbitals]
norms = [np.sqrt(np.sum(f * f) * volume) for f in values]
grad_v = gradient(potential)
grad_orb = [gradient(f) for f in orbitals]
h_so = np.zeros((3, 3, 3), complex)
for k in range(3):
    p, q = (k + 1) % 3, (k + 2) % 3
    for j in range(3):
        cross = grad_v[p] * grad_orb[j][q] - grad_v[q] * grad_orb[j][p]
        for i in range(3):
            h_so[k, i, j] = (-1j * np.sum(values[i] * cross) * volume
                             / (norms[i] * norms[j]))
model_d2, model_d3 = -h_so[2, 0, 1].imag, -h_so[0, 1, 2].imag
integrated = sum(np.kron(h_so[k], pauli[k]) for k in range(3))
so_error = np.max(abs(integrated - model_d2 * so_axial - model_d3 * so_basal))
assert so_error < 1e-8 and abs(model_d2 - model_d3) > 1e-3

# ---------- energies, weights, slopes and order on random cases ----------
worst = 0.0
for _ in range(200):
    d1 = rng.uniform(-40, 40)
    d2, d3 = rng.uniform(1, 15, 2)
    full = np.linalg.eigvalsh(hamiltonian(d1, d2, d3))
    e, w = closed_form(d1, d2, d3)
    worst = max(worst, np.max(abs(full - np.sort(np.repeat(e, 2)))))
    e_num, orb = doublets(d1, d2, d3)
    assert np.allclose(orb[:, 2], w, atol=1e-10)
    assert np.allclose(orb[:, 0], (1 - w) / 2, atol=1e-10)
    assert np.allclose(orb[:, 1], (1 - w) / 2, atol=1e-10)
    step = 1e-3
    slope = (doublets(d1 + step, d2, d3)[0]
             - doublets(d1 - step, d2, d3)[0]) / (2 * step)
    assert np.allclose(slope, 1 - w, atol=1e-6)
    assert (e_num[0] > e_num[1]) == (d2 * (d1 + d2) > d3**2)
assert worst < 1e-10


def top_gap(d1, d2, d3):
    e = doublets(d1, d2, d3)[0]
    return e[0] - e[1]


crossing = brentq(top_gap, -30, 30, args=(5.0, 7.0))
assert abs(crossing - (7.0**2 - 5.0**2) / 5.0) < 1e-8

# ---------- worked example: c-plane GaN film, rough parameters ----------
D1, D2, D3 = 10.0, 6.0, 6.0
gap_a = 3430.0
def3, def4, c_ratio = 6000.0, -3000.0, 0.25
film, film_orb = doublets(D1, D2, D3)
ab, ac = film[0] - film[1], film[0] - film[2]
so_total = 3 * D2
assert abs(ab + ac - (D1 + so_total)) < 1e-10
assert abs(ab * ac - 2 * D1 * so_total / 3) < 1e-9
recovered = np.sort(np.roots([1, -(ab + ac), 1.5 * ab * ac]).real)
assert np.allclose(recovered, sorted([D1, so_total]))
swap, swap_orb = doublets(so_total, D1 / 3, D1 / 3)
assert np.allclose(swap[0] - swap[1:], [ab, ac])
assert abs(swap_orb[1, 2] - film_orb[1, 2]) > 0.1
hc = const.h * const.c / const.e * 1e12        # meV nm
wavelengths = hc / (gap_a + np.array([0, ab, ac]))

# elastic energy per C33 and per squared basal strain, basal strain = 1
relax = minimize_scalar(lambda t: t * t / 2 + 2 * c_ratio * t).x
assert abs(relax + 2 * c_ratio) < 1e-6
d1_slope = -2 * c_ratio * def3 + 2 * def4      # meV per unit strain
strains = [-0.002, 0.0, 0.002]
strained = [doublets(D1 + d1_slope * s, D2, D3) for s in strains]
cross_strain = brentq(lambda s: top_gap(D1 + d1_slope * s, D2, D3),
                      -0.003, 0.003, xtol=1e-14)
assert abs(cross_strain + D1 / d1_slope) < 1e-9

# ---------- effects that the model neglects ----------
kT = const.k * 300 / const.e * 1e3
ab_uneven = top_gap(D1, D2, 1.1 * D3)
c = np.sqrt(2) * D3
remote = np.linalg.eigvalsh([[D1 - D2, c, c], [c, 0, 0],
                             [c, 0, gap_a + film[0]]])
remote_shift = np.max(abs(remote[:2] - film[[2, 1]]))
assert remote_shift < 0.1

aniso = 3500.0 * 2e-4                          # X up, Y down by this energy
h_aniso = hamiltonian(D1, D2, D3) + aniso * np.kron(np.diag([1, -1, 0]), one2)
e_an, v_an = np.linalg.eigh(h_aniso)
top = v_an[:, 4:]
half_part = np.sum(abs(j_vectors[:, 1:5].conj().T @ top)**2) / 2
xy = np.sum(abs(top.reshape(3, 2, 2))**2, axis=(1, 2)) / 2
assert half_part > 1e-4 and xy[0] > xy[1]

hb2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e21   # meV nm^2
field = 100.0                                  # meV/nm, equal to 1 MV/cm
m_el, m_pm, m_z, width = 0.2, 2.0, 0.15, 3.0
mu = m_el * m_pm / (m_el + m_pm)
eps_r, kane = 9.5, 14000.0
rydberg = const.value("Rydberg constant times hc in eV") * 1e3
exciton = rydberg * mu / eps_r**2
electro_optic = (hb2m / mu * field**2)**(1 / 3)
dipole = np.sqrt(kane * hb2m) / gap_a
field_shift = (field * dipole)**2 / gap_a


def well_gap(n, f):
    """Top Jz=3/2 subband minus top Jz=1/2 subband, zero in-plane k."""
    dz = width / (n + 1)
    lap = (np.eye(n, k=1) + np.eye(n, k=-1) - 2 * np.eye(n)) / dz**2
    ramp = np.diag(f * dz * np.arange(1, n + 1))
    heavy = hb2m / m_pm * lap + ramp
    light = hb2m / m_z * lap + ramp
    unit = np.eye(n)
    e9 = np.linalg.eigvalsh(heavy + (D1 + D2) * unit)[-1]
    block = np.block([[heavy + (D1 - D2) * unit, c * unit],
                      [c * unit, light]])
    return e9 - np.linalg.eigvalsh(block)[-1]


well_flat, well_polar = well_gap(200, 0.0), well_gap(200, field)
assert abs(well_polar - well_gap(100, field)) < 0.01
assert ab < well_polar < 2 * D2 and ab < well_flat < 2 * D2
conf_pm, conf_z = [hb2m * (np.pi / width)**2 / m for m in (m_pm, m_z)]

# ---------- report ----------
print(f"Invariants: C6v only {n_spatial}, with time reversal {n_full}")
print(f"Model orbitals: D3/D2 = {model_d3 / model_d2:.4f} (no unit)")
print(f"  largest departure from the two-constant form {so_error:.1e}")
print(f"Largest energy error, 200 random cases: {worst:.1e} meV")
print(f"Crossing for D2=5, D3=7 meV: D1 = {crossing:.4f} meV")
print(f"Film input: D1={D1:.1f}, D2={D2:.1f}, D3={D3:.1f} meV")
print(f"  a = {D1 - D2:.3f} meV, sqrt(2)*D3 = {c:.3f} meV")
print(f"  A gap {gap_a / 1e3:.3f} eV")
for name, e, o, lam in zip(["G9 ", "G7+", "G7-"], film, film_orb, wavelengths):
    print(f"  {name} E={e:.3f} meV, Z weight={o[2]:.4f}, "
          f"x strength={o[0]:.4f}, {lam:.2f} nm")
print(f"  G9-G7+ = {ab:.3f} meV, G9-G7- = {ac:.3f} meV")
print(f"  sum {ab + ac:.3f} meV, product {ab * ac:.3f} meV^2")
print(f"  roots from the gaps: {recovered[0]:.3f}, {recovered[1]:.3f} meV")
print(f"Exchanged pair (cr={so_total:.0f}, so={D1:.0f} meV): Z weights "
      f"G7+ {swap_orb[1, 2]:.4f}, G7- {swap_orb[2, 2]:.4f}")
print(f"Strain input: D3def={def3 / 1e3:.1f} eV, D4def={def4 / 1e3:.1f} eV, "
      f"C13/C33={c_ratio:.2f}")
print(f"  ezz/exx = {relax:.4f}, dD1/dstrain = {d1_slope / 1e3:.2f} eV")
for s, (e, o) in zip(strains, strained):
    print(f"  strain {100 * s:+.2f} %: D1={D1 + d1_slope * s:.2f}, "
          f"E9={e[0]:.3f}, E7+={e[1]:.3f}, E7-={e[2]:.3f} meV")
    print(f"    Z weights G7+ {o[1, 2]:.4f}, G7- {o[2, 2]:.4f}")
print(f"  top changes character at strain {100 * cross_strain:+.4f} %")
print(f"Thermal energy at 300 K: {kT:.2f} meV")
print(f"  Boltzmann factors G7+ {np.exp(-ab / kT):.3f}, "
      f"G7- {np.exp(-ac / kT):.3f}")
print(f"D3 larger by 10 %: G9-G7+ = {ab_uneven:.3f} meV")
print(f"Conduction-band spin-orbit ({D3:.0f} meV assumed): "
      f"shift {remote_shift:.4f} meV")
print(f"Basal anisotropy 0.02 %, 3.5 eV: coupling {aniso:.2f} meV")
print(f"  top level shift {e_an[-1] - film[0]:.4f} meV, "
      f"Jz=1/2 part {half_part:.4f}")
print(f"  x weight {xy[0]:.4f}, y weight {xy[1]:.4f}")
print(f"Masses (free-electron mass): electron {m_el}, X/Y hole {m_pm}, "
      f"Z hole {m_z}; reduced {mu:.4f}")
print(f"Exciton binding (c-axis masses in every direction, permittivity {eps_r}): {exciton:.1f} meV")
print(f"Field {field / 100:.1f} MV/cm: electro-optic energy "
      f"{electro_optic:.1f} meV")
print(f"  Z level shift {field_shift:.3f} meV (Kane energy "
      f"{kane / 1e3:.0f} eV, dipole length {dipole:.3f} nm)")
print(f"Well {width:.0f} nm, no field: confinement X/Y {conf_pm:.1f}, "
      f"Z {conf_z:.1f} meV")
print(f"  G9-G7 top subband gap: no field {well_flat:.3f}, "
      f"1 MV/cm {well_polar:.3f} meV")
print("PASS")
```

Running it gives:

```
Invariants: C6v only 5, with time reversal 4
Model orbitals: D3/D2 = 0.9204 (no unit)
  largest departure from the two-constant form 5.6e-17
Largest energy error, 200 random cases: 5.7e-14 meV
Crossing for D2=5, D3=7 meV: D1 = 4.8000 meV
Film input: D1=10.0, D2=6.0, D3=6.0 meV
  a = 4.000 meV, sqrt(2)*D3 = 8.485 meV
  A gap 3.430 eV
  G9  E=16.000 meV, Z weight=0.0000, x strength=0.5000, 361.47 nm
  G7+ E=10.718 meV, Z weight=0.3853, x strength=0.3074, 360.91 nm
  G7- E=-6.718 meV, Z weight=0.6147, x strength=0.1926, 359.09 nm
  G9-G7+ = 5.282 meV, G9-G7- = 22.718 meV
  sum 28.000 meV, product 120.000 meV^2
  roots from the gaps: 10.000, 18.000 meV
Exchanged pair (cr=18, so=10 meV): Z weights G7+ 0.0794, G7- 0.9206
Strain input: D3def=6.0 eV, D4def=-3.0 eV, C13/C33=0.25
  ezz/exx = -0.5000, dD1/dstrain = -9.00 eV
  strain -0.20 %: D1=28.00, E9=34.000, E7+=24.892, E7-=-2.892 meV
    Z weights G7+ 0.1041, G7- 0.8959
  strain +0.00 %: D1=10.00, E9=16.000, E7+=10.718, E7-=-6.718 meV
    Z weights G7+ 0.3853, G7- 0.6147
  strain +0.20 %: D1=-8.00, E9=-2.000, E7+=4.000, E7-=-18.000 meV
    Z weights G7+ 0.8182, G7- 0.1818
  top changes character at strain +0.1111 %
Thermal energy at 300 K: 25.85 meV
  Boltzmann factors G7+ 0.815, G7- 0.415
D3 larger by 10 %: G9-G7+ = 4.454 meV
Conduction-band spin-orbit (6 meV assumed): shift 0.0129 meV
Basal anisotropy 0.02 %, 3.5 eV: coupling 0.70 meV
  top level shift 0.0646 meV, Jz=1/2 part 0.0108
  x weight 0.5901, y weight 0.4075
Masses (free-electron mass): electron 0.2, X/Y hole 2.0, Z hole 0.15; reduced 0.1818
Exciton binding (c-axis masses in every direction, permittivity 9.5): 27.4 meV
Field 1.0 MV/cm: electro-optic energy 128.0 meV
  Z level shift 0.132 meV (Kane energy 14 eV, dipole length 0.213 nm)
Well 3 nm, no field: confinement X/Y 20.9, Z 278.5 meV
  G9-G7 top subband gap: no field 11.725, 1 MV/cm 11.806 meV
PASS
```
